Charged dislocation lines in GaN: relaxation time and mobility versus doping

**1. The numbers to be explained**

Take n-type GaN at 300 K with 10¹⁰ charged dislocation lines per cm². In the Born approximation its computed mobility across the lines rises from 245 to 464 cm²/Vs as the free-electron density n goes from 3×10¹⁶ to 10¹⁸ cm⁻³. With the lines removed and the donors kept, it falls from 977 to 633 cm²/Vs. Added donors scatter electrons, yet in the first case they help. The reason is that the added electrons screen the lines. The size of the rise depends on which electron density sets the screening: these values use the mean density n, and section 6 gives an alternative. Treatments beyond the Born approximation also give weaker line scattering at higher doping, but in them the total mobility rises at most slightly at the lowest densities and then falls.

**2. Model and screened potential**

The lines are straight, parallel to z, uncorrelated in position, and of areal density N. Sites along a line are spaced by c, and a fraction f of them hold one electron, so the line charge per length is −ef/c. The carriers are electrons of isotropic mass m in a medium of permittivity ε = ε_r ε₀. Equations are in SI units.

Let V be the potential energy of an electron. Let n be the mean free-electron density. Far from the line considered, the donor charge, less the smeared-out charge of the other lines, balances n. Near it, a nondegenerate gas has density n exp(−V/k_BT) ≈ n(1 − V/k_BT), which is the linear-screening assumption. The net charge density is then enV/k_BT. Since V = −eφ, with φ the electrostatic potential, Poisson's equation gives

∇²V = V/λ²,  λ² = εk_BT/(e²n).

Gauss's law near the line reads 2πrε(−dφ/dr) = −ef/c, hence

dV/dr → −g/r,  g = e²f/(2πεc).

The decaying solution is V(r) = g K₀(r/λ), because K₀(s) has slope −1/s at small s. It is repulsive.

Including the line as a source, ∇²V − V/λ² = −2πg δ²(r). A Fourier transform replaces ∇² by −q², so

V(q) = 2πgλ²/(1 + q²λ²).

**3. Relaxation time**

V does not depend on z, so k_z is conserved. Scattering is elastic, so the magnitude k of the wave vector normal to the lines (k⊥) is conserved too. Only its direction φ changes, by an angle θ, and

q² = 2k²(1 − cos θ).

For an area A, one line has matrix element V(q)/A. The NA uncorrelated lines add in probability, and the final states are counted by A d²k′/(2π)², with d²k′ = (m/ħ²) dE′ dθ. The golden rule gives the rate per unit angle:

w(θ) = (2π/ħ) N V(q)² m/(4π²ħ²) = N m V(q)²/(2πħ³).

Let a field F act along x, normal to the lines, and let f₁ be the resulting change of the equilibrium distribution f₀. The steady linearised Boltzmann equation is

−eF v_x ∂f₀/∂E = ∫ w(θ)[f₁(φ+θ) − f₁(φ)] dθ.

Its left side varies as cos φ. Insert f₁ ∝ cos φ. Because w is even in θ, the sin θ term integrates to zero, and the right side becomes −f₁/τ with

1/τ = ∫ w(θ)(1 − cos θ) dθ.

For lines alone, τ therefore solves the equation; it is not a further approximation.

Set a = 2k²λ², so that q²λ² = a(1 − cos θ). The integral needed is

I(a) = ∫₀^{2π} (1 − cos θ)/[1 + a(1 − cos θ)]² dθ = −dJ/da,
J(a) = ∫₀^{2π} dθ/[1 + a(1 − cos θ)].

With t = tan(θ/2), dθ = 2dt/(1+t²) and 1 − cos θ = 2t²/(1+t²). Therefore

J = ∫_{−∞}^{∞} 2 dt/[1 + (1+2a)t²] = 2π/√(1+2a),
I = 2π(1+2a)^(−3/2).

Collecting factors,

1/τ = [Nm/(2πħ³)] (2πgλ²)² · 2π(1+4k²λ²)^(−3/2)
  = (4π²Nmg²λ⁴/ħ³)(1+4k²λ²)^(−3/2).

Since 2πg = e²f/(εc),

τ = ħ³ε²c²(1+4λ²k²)^(3/2)/(N m e⁴f²λ⁴).  (1)

The proportionality to (1+4λ²k²)^(3/2) holds at fixed λ. When doping changes λ, the factor λ⁻⁴ must be kept. Without it, τ would appear to fall as screening improves.

A test solved the ring equation as a matrix problem, using a numerical transform of K₀, at kλ = 0.3, 1 and 3. It agreed with (1) within the test's tolerance of 2 parts in 10⁵.

**4. Mobility and its slope with density**

The solution is f₁ = eFτv_x ∂f₀/∂E. For Maxwell statistics ∂f₀/∂E = −f₀/k_BT, so the current density is

j_x = e²nF⟨v_x²τ⟩/k_BT = neμF.

Averaging over φ turns v_x² into E⊥/m, where E⊥ = ħ²k²/2m. In two dimensions equal energy intervals hold equal numbers of states, so x = E⊥/k_BT has weight e^(−x):

μ = (e/m) ∫₀^∞ x τ(x) e^(−x) dx.  (2)

Current along the lines is not relaxed by them, so (2) does not apply to it.

Hold f, N and T fixed, and put u = 4k²λ². From (1), ln τ contains −4 ln λ + (3/2)ln(1+u), whose derivative with respect to ln λ is −4 + 3u/(1+u). Since λ ∝ n^(−1/2),

d ln τ/d ln n = 2 − (3/2)u/(1+u).

This lies between 1/2 and 2 at every energy. The slope of ln μ is the mean of this quantity with the positive weight xτe^(−x), so it lies in the same range. In this model the line-limited mobility must rise with n.

For kλ ≫ 1, replace 1+4k²λ² by 4k²λ²:

τ → 2ħ³k³/(π²Nmg²λ).

Insert ħk = (2mk_BTx)^(1/2) in (2) and use ∫x^(5/2)e^(−x)dx = 15√π/8:

μ → 15√π e(2mk_BT)^(3/2)/(4π²Nm²g²λ).

This grows as n^(1/2). At fixed n it grows as T, because λ contributes T^(−1/2), and it varies as m^(−1/2). For kλ ≪ 1, τ no longer depends on k and μ ∝ λ⁻⁴ ∝ n². That second limit is formal for GaN at 300 K, since the electrons become degenerate first.

**5. What a shorter screening length does**

Consider a fast classical electron passing at distance b. The integral of V along its straight path follows from V(q):

∫V ds = ∫ (dq/2π) e^{iqb} 2πg/(q²+λ⁻²) = πgλ e^(−|b|/λ).

Minus the b-derivative, divided by the speed v, is the sideways momentum. Dividing that by mv gives the deflection, for b > 0:

θ(b) = (πg/2E⊥) e^(−b/λ).

The small-angle transport width is

σ = ∫ (θ²/2) db = (πg/2E⊥)² λ/2 = π²g²λ/(8E⊥²).

From the large-kλ form of (1), σ = 1/(Nvτ) has the same value. Screening leaves the deflection of close passages almost unchanged but narrows the strip in which deflection occurs.

The comparison also shows where the Born result fails. The true loss factor 1 − cos θ cannot exceed 2, while θ²/2 has no bound. If πg/(2E⊥) is not small, (1) can count far too much scattering.

**6. Donors, phonons and the total**

The rough GaN inputs are m = 0.20 mₑ, ε_r = 9.0, c = 0.52 nm and a phonon-limited mobility μ_ph = 1500 cm²/Vs. The filling f = 0.50 is a model choice, held fixed. The lines trap fN/c = 9.6×10¹⁶ electrons per cm³, so the donor density is N_D = n + fN/c. This counts ionised donors and assumes that the lines are the only acceptors; neutral donors and compensating point defects, both present in real GaN, are left out.

A positive donor attracts the electron, so its screened potential energy has the transform −e²/[ε(q²+λ⁻²)]. The rate contains its square, and the sign drops out. In three dimensions, with K the full wave number and y = 1 − cos θ, the golden rule gives

1/τ_i = [N_D m K/(2πħ³)](e²λ²/ε)² ∫₀² y dy/(1+2K²λ²y)².

With b_i = 4K²λ², the integral is (4/b_i²)[ln(1+b_i) − b_i/(1+b_i)]. Hence

1/τ_i = N_D m e⁴[ln(1+b_i) − b_i/(1+b_i)]/(8πε²ħ³K³).

The total uses

1/τ_tot = 1/τ + 1/τ_i + e/(mμ_ph)

in (2), also averaged over the Maxwell distribution of k_z. Adding rates is an approximation here, because donors mix k_z and the lines do not.

Total Born mobilities, in cm²/Vs, are:

n (cm⁻³) | with lines | no lines | line λ frozen
3×10¹⁶ | 245 | 977 | 245
10¹⁷ | 351 | 927 | 242
3×10¹⁷ | 434 | 807 | 233
10¹⁸ | 464 | 633 | 214
3×10¹⁸ | 446 | 510 | 194

Three digits are kept in totals so that rows can be compared within the model. They do not express accuracy for real GaN, whose inputs are known only roughly.

The last two columns are controls with the same donors. In the frozen column, λ in the line rate keeps its value at 3×10¹⁶ cm⁻³. The rise then disappears, so in this model it comes from the screening of the lines. At the highest density the growing donor scattering outweighs the gain.

The size of the rise depends on taking λ from the mean density n. Electrons avoid the lines, so the density between lines is higher than n, though not above N_D. With N_D in place of n in every λ, the Born totals become 392, 429, 470, 479 and 453 cm²/Vs from the first row to the last. The rise remains, but it is about 22% instead of a near doubling.

**7. One case in numbers**

At n = 10¹⁷ cm⁻³, λ = 11.34 nm and g = 0.308 eV. Choose E⊥ = 2.5k_BT = 64.6 meV, where xτe^(−x) peaks if τ ∝ x^(3/2). Then k = 0.5825 nm⁻¹, kλ = 6.605, and

(1 + 4×6.605²)^(3/2) ≈ 2325,
τ = 0.04059 fs × 2325 ≈ 94 fs.

The thermal average gives a line-limited Born mobility of about 700 cm²/Vs. The local slope d ln μ/d ln n is 0.509, close to the large-kλ value.

The warning is in the deflection scale: πg/(2E⊥) = 7.5 rad. This is not small-angle scattering. Linear screening is also strained, since V(λ) = 5.0 k_BT. Equation (1) is being used outside its range.

**8. Beyond the Born approximation**

For the same K₀ potential, the wave equation can be solved without expanding in g. Scattering changes each regular wave J_m into e^{iδ_m}(cos δ_m J_m − sin δ_m Y_m). The difference from J_m is i sin δ_m e^{iδ_m} times the outgoing wave J_m + iY_m. Its large-distance form gives the amplitude, up to a constant phase,

F(θ) = √(2/πk) Σ_m sin δ_m e^{iδ_m} e^{imθ}.

In ∫|F|²(1 − cos θ)dθ, the cosine couples neighbouring m:

σ = (4/k) Σ_m [sin²δ_m − sin δ_m sin δ_{m+1} cos(δ_m − δ_{m+1})].

Share each sin²δ_m equally between its two neighbouring pairs and use

sin²α + sin²β − 2 sin α sin β cos(α−β) = sin²(α−β).

The sum over all m becomes (2/k)Σ sin²(δ_m − δ_{m+1}). Since δ_{−m} = δ_m,

σ = (4/k) Σ_{m≥0} sin²(δ_m − δ_{m+1}),  τ = 1/(Nvσ).

For a very weak line, V = ±0.02[ħ²/(2mλ²)]K₀(r/λ), the rate averaged over both signs agrees with (1) within 0.03% at kλ = 0.5, 2 and 6. For the case of section 7, partial waves give τ = 605 fs instead of 94 fs.

Strong repulsion also expels electrons, which linear screening describes poorly. A rough estimate of that effect treats the line as a hard, fully depleted tube. Neutrality gives πR²N_D = f/c, so

R = √[f/(πcN_D)].

A reflected classical particle has θ = π − 2 arcsin(b/R) and 1 − cos θ = 2 − 2b²/R². Integration from −R to R gives σ = 8R/3. At fixed N and f, the tube-limited mobility therefore grows as N_D^(1/2) in this classical estimate. Diffraction, neglected here, would lower it by up to about 13% over the densities below.

Line-limited mobilities in cm²/Vs, rounded to two digits, are:

n (cm⁻³) | Born | waves | tube
3×10¹⁶ | 380 | 3100 | 2700
10¹⁷ | 700 | 5700 | 3400
3×10¹⁷ | 1200 | 9900 | 4800
10¹⁸ | 2400 | 18000 | 8100
3×10¹⁸ | 4800 | 32000 | 14000

Before rounding, the tube values are about 2% low and the wave values about 0.5% low, because the eight-point thermal average is not fully converged for them; converged, the wave entries 5700 and 9900 round to 5800 and 10000. The totals below move by less than 1 cm²/Vs. The spread between columns, up to a factor of about 8, is a better measure of the uncertainty than the digits. The totals in cm²/Vs, with donors and phonons included, are:

n (cm⁻³) | waves | tube
3×10¹⁶ | 728 | 663
10¹⁷ | 785 | 677
3×10¹⁷ | 739 | 652
10¹⁸ | 608 | 566
3×10¹⁸ | 501 | 483

The line-limited mobility rises in every treatment. The total rises by about 8% with partial waves and 2% with tubes between the first two densities, then falls. Changes this small are features of the model and are no forecast for a given sample. Both rises also rest on taking λ from n. With N_D in every λ they vanish: the first three totals become 909, 868 and 776 cm²/Vs with partial waves and 716, 713 and 676 cm²/Vs with tubes. The near doubling in the Born total comes from its excessive line scattering together with that choice of λ.

At n = 10¹⁷ cm⁻³, the partial-wave mobility divided by the Born mobility depends on filling as follows:

f | 0.02 | 0.05 | 0.10 | 0.50 | 1.00
ratio | 0.81 | 0.71 | 0.95 | 8.2 | 25

With a converged thermal average the last ratio is 25.6. For the three smallest fillings the Born mobility is too high; for the two largest it is far too low. The bounded loss factor of section 5 accounts for the direction of the error at large f. The cause of the opposite error at small f is not established here. The ratio near 1 at f = 0.10 lies on the way from one error to the other and is no sign that (1) is accurate there.

**9. Comparison with real GaN**

Threading-dislocation densities in GaN grown on foreign substrates are very roughly 10⁸ to 10¹⁰ cm⁻², so the example is at the high end. At 10⁸ cm⁻², with n and f unchanged, the Born and partial-wave line-limited mobilities are 100 times larger, because λ is unchanged and the rate is proportional to N. The tube estimate gains less: fewer trapped electrons mean fewer donors and a wider tube, so at n = 3×10¹⁶ cm⁻³ the gain is about 50. Over the tabulated densities, lines then lower the total at 300 K by less than 10%.

The filling of real lines is uncertain and can change with doping. The assumption most strained at low density is that lines are isolated: at n = 3×10¹⁶ cm⁻³ the tube radius is 49 nm, the cell radius per line is 56 nm, and the idealised tubes fill 76% of the volume. Replacing Born scattering by tubes there moves the total from 245 to 663 cm²/Vs, but even the tube estimate leaves out current squeezed between nearly touching tubes. That squeezing might strengthen a measured rise; this is a conjecture. Strain scattering and correlated line positions are also omitted.

Degeneracy, temperature and mass also matter. At 3×10¹⁸ cm⁻³ degeneracy lengthens λ by a factor 1.21; with the local slope 0.728, this alone lowers the Born line-limited mobility by about a quarter. That is not the net effect of degeneracy: Fermi statistics also gives faster electrons more weight in the thermal average, which acts the other way and here nearly cancels the loss. At n = 10¹⁷ cm⁻³, going from 300 to 400 K raises that mobility by a factor 1.33, before any change in phonon scattering. A mass 10% larger lowers it by about 5%.

**10. Use in a transport code**

Evaluate (1) with the wave number normal to the lines, not the total wave number, and recompute λ at each density. Where fN/c is comparable with n or larger, compare the results with λ taken from n and from N_D. Obtain N_D from neutrality; if the donors cannot supply fN/c electrons, the assumed filling is impossible.

Before using the result, evaluate πg/(2E⊥) near E⊥ = 2.5k_BT. At f = 0.02 in the scan above it is about 0.3 rad, and the Born mobility is already 23% above the partial-wave value. For larger deflection scales, replace (1) by the partial-wave width. If V/k_BT is also large at r = λ, solve for nonlinear screening as well; the tube formula gives only its rough size. The numerical output below lists the remaining values for comparison.

Computed values

```
mass 0.20 m_e; relative permittivity 9.0
site spacing 0.52 nm; filling 0.50
line density 1.0e+10 cm^-2; temperature 300 K
phonon-limited mobility 1500 cm2/Vs
line energy g 0.3077 eV; g/kT 11.90
electrons trapped on lines 9.615e+16 cm^-3
cell radius per line 56.4 nm
Single case: n = 1e17 cm^-3, in-plane energy 2.5 kT
  energy 64.63 meV; k 0.5825 nm^-1
  screening length 11.339 nm; k*lam 6.605
  tau at k=0 0.04059 fs
  factor (1+4 lam^2 k^2)^1.5 2324.8
  Born tau 94.35 fs
  partial-wave tau 605.2 fs
  Born angle scale pi g/(2E) 7.48 rad
  V(r=lam)/kT 5.01
Lines only: n, N_D (cm^-3), lam, tube R (nm), Born slope
  3e+16 1.262e+17 20.70 49.3 0.503
  1e+17 1.962e+17 11.34 39.5 0.509
  3e+17 3.962e+17 6.55 27.8 0.526
  1e+18 1.096e+18 3.59 16.7 0.583
  3e+18 3.096e+18 2.07 9.9 0.728
Line-limited mobility (cm2/Vs): n, Born, partial wave, tube
  3e+16 380 3139 2734
  1e+17 698 5732 3409
  3e+17 1229 9932 4845
  1e+18 2380 18161 8060
  3e+18 4830 31656 13545
Total mobility (cm2/Vs): n, Born, wave, tube, no lines, frozen lam
  3e+16 244.8 727.6 662.7 976.9 244.8
  1e+17 350.6 785.3 676.9 926.9 241.6
  3e+17 434.3 738.9 652.0 807.3 232.7
  1e+18 464.1 608.2 565.6 632.8 214.2
  3e+18 446.3 500.9 482.9 509.9 193.8
Filling scan at n = 1e17 cm^-3: f, Born, wave (cm2/Vs), wave/Born
  0.02 435990 354643 0.81
  0.05 69758 49728 0.71
  0.10 17440 16608 0.95
  0.50 698 5732 8.22
  1.00 174 4435 25.43
Weak-line test, rate ratio wave/Born at k*lam = 0.5, 2, 6:
  0.99971 1.00000 1.00000
Depleted volume fraction at each n: 0.76 0.49 0.24 0.09 0.03
n 1e+18 cm^-3: n/Nc 0.45; Fermi/Debye lam 1.075
n 3e+18 cm^-3: n/Nc 1.34; Fermi/Debye lam 1.207
Born line mobility, 400 K / 300 K: 1.328
Born line mobility, mass +10%: factor 0.953
```
